# Saturation of resonant loss from tunnelling systems in amorphous dielectrics

To calculate the quality factor of a microwave circuit that contains an amorphous insulator, one must decide whether a single loss tangent may be entered for the film, or whether the loss must be evaluated at the field and temperature of use. In the example below the loss tangent falls by a factor of about 110 between weak drive and a field of 100 V/cm. The law commonly used for this dependence is

$$\tan\delta\propto\frac{\tanh(\hbar\omega/2k_BT)}{\sqrt{1+(E/E_c)^2}} .\tag{1}$$

It follows from the tunnelling model if all dipoles make the same angle with the field and have the same dephasing time. For isotropic dipoles it is an interpolation, and because $E_c$ depends on temperature, the hyperbolic tangent alone does not give the temperature dependence at a fixed strong field.

## The model

Atomic units are used in the algebra: $\hbar=e=m_e=4\pi\varepsilon_0=1$. The symbol $T$ denotes the thermal energy $k_BT$. The field is uniform, $F(t)=F\cos\omega t$, so $F$ is a peak amplitude and plays the part of $E$ in (1).

A two-level system is a charged group that can sit in either of two wells, with energy difference $\Delta\ge0$ and tunnelling energy $\Delta_0$. The wells carry dipoles $\pm p$ along an axis at angle $\theta$ to the field. Since $F$ is the macroscopic field in the film, $p$ is an effective dipole that includes any local-field factor of the surrounding dielectric. With $u=\cos\theta$,

$$H=\tfrac12(\Delta\sigma_z+\Delta_0\sigma_x)-puF(t)\,\sigma_z .\tag{2}$$

The number of systems per unit volume is taken as

$$dn=P_0\,d\Delta\,\frac{d\Delta_0}{\Delta_0}.\tag{3}$$

This is the standard assumption of a flat distribution of well asymmetries and of the logarithm of the tunnelling energy.

Without the field, the splitting is $\epsilon=\sqrt{\Delta^2+\Delta_0^2}$. Let $s=\Delta_0/\epsilon$. In the eigenbasis, up to a choice of phase,

$$\sigma_z\;\to\;\sqrt{1-s^2}\,\sigma_z+s\,\sigma_x .\tag{4}$$

The field therefore acts in two ways. The part with $\sigma_x$ drives transitions, with transition dipole $pus$. The part with $\sigma_z$ modulates the splitting. For resonant absorption the second part is dropped here, and its size is estimated later.

## Relaxation times

Strain also changes the well asymmetry, so phonons couple through the same operator (4). A phonon can change the state only through the $\sigma_x$ part, and the golden rule gives a rate proportional to $s^2$. The squared strain of a mode of wave number $k$ goes as $k^2/\omega_k\propto k$, and the density of modes goes as $k^2$; their product at $\omega_k=\epsilon$ goes as $\epsilon^3$. Absorption is proportional to the phonon number $n$ and emission to $n+1$. A population difference decays at the sum of both rates, which contains $2n+1=\coth(\epsilon/2T)$. Hence

$$\frac1{T_1}\propto s^2\epsilon^3\coth\frac{\epsilon}{2T},\qquad T_1=\frac{T_{1m}}{s^2}.\tag{5}$$

Here $T_{1m}$ is the shortest relaxation time at a given splitting, reached in symmetric wells. It is evaluated at $\epsilon=\omega$.

The dephasing time $T_2$ is assumed to be the same for all systems, which describes fluctuations of the splitting that are fast compared with both the Rabi frequency $\Omega$ introduced below and the half width of the saturated line. At strong drive this width is about $\Omega\sqrt{T_1/T_2}$, and for nearly localized systems it is much larger than $\Omega$. Slow fluctuations dephase a strongly driven system much less than its free decay suggests, provided that they shift its splitting by much less than the Rabi frequency. Larger jumps, for example when a close neighbour switches, can still carry the system out of resonance. The time $T_2$ must satisfy $T_2\le2T_1$. Since $s\le1$, the condition $T_2\le2T_{1m}$ is sufficient.

## Power absorbed by one system

The driving term is $-\Omega\cos\omega t\,\sigma_x$, with Rabi frequency

$$\Omega=pusF.\tag{6}$$

Half of the oscillating term rotates with the system and is kept. The other half rotates against it and is neglected, which requires $\Omega\ll\omega$ and $\omega T_2\gg1$. In the frame rotating at $\omega$, with detuning $d=\epsilon-\omega$, the Hamiltonian is $\frac12(d\,\sigma_z-\Omega\,\sigma_x)$. The expectation values $s_x,s_y,s_z$ of the Pauli matrices precess about the vector $(-\Omega,0,d)$ and relax:

$$\begin{aligned}\dot s_x&=-d\,s_y-s_x/T_2,\\ \dot s_y&=d\,s_x+\Omega s_z-s_y/T_2,\\ \dot s_z&=-\Omega s_y-(s_z-s_0)/T_1.\end{aligned}\tag{7}$$

The thermal value is $s_0=-\tanh(\epsilon/2T)$, negative because the lower level is more populated.

In the steady state the first line gives $s_x=-dT_2s_y$. Inserted in the second, it gives

$$s_y=\frac{\Omega T_2}{1+d^2T_2^2}\,s_z .$$

The third line reads $s_z=s_0-\Omega T_1s_y$. Substituting this and solving for $s_y$,

$$s_y=\frac{\Omega T_2\,s_0}{1+d^2T_2^2+S},\qquad S=\Omega^2T_1T_2.\tag{8}$$

The absorbed power is the cycle average of field times rate of change of dipole. In the laboratory frame $\langle\sigma_x\rangle=s_x\cos\omega t-s_y\sin\omega t$, whose derivative is $-\omega(s_x\sin\omega t+s_y\cos\omega t)$. Multiplication by $pusF\cos\omega t=\Omega\cos\omega t$ and averaging leaves $-\frac12\omega\Omega s_y$. With (8),

$$W=\frac{\omega\,\Omega^2T_2}{2}\;\frac{\tanh(\epsilon/2T)}{1+d^2T_2^2+S}.\tag{9}$$

The sign is positive: a system in thermal equilibrium absorbs.

## Why a square root appears

At resonance, one system has its absorption reduced by $1/(1+S)$. A film contains systems at all splittings near $\omega$. If the hyperbolic tangent and the density vary little over the line, they can be taken at $\epsilon=\omega$, and the integral over detuning is a Lorentzian integral:

$$\int_{-\infty}^{\infty}\frac{T_2\,dd}{1+S+d^2T_2^2}=\frac{\pi}{\sqrt{1+S}} .\tag{10}$$

Therefore

$$\int W\,d\epsilon=\frac{\pi}{2}\,\omega\,\Omega^2\,\frac{\tanh(\omega/2T)}{\sqrt{1+S}} .\tag{11}$$

The height of the line falls by $1+S$ while its width grows by $\sqrt{1+S}$. A stronger field saturates the systems at the centre but draws in others from the sides, and the product of the two factors leaves the root.

Equations (9) and (11) were tested against a harmonic solution of the laboratory-frame Bloch equations that keeps the counter-rotating drive and the modulation of the splitting. For $\omega=1$, $T_1=1500$, $T_2=1000$, $T=0.4$ and $s=0.6$, the power integrated from $0.2\omega$ to $1.8\omega$ was 0.9988, 0.9975 and 0.9942 times (11) at $S=0.1$, 4 and 25. The finite range removes a fraction $2\sqrt{1+S}/(0.8\pi\,\omega T_2)$ of the Lorentzian, which is 0.4 % at $S=25$ and so accounts for most of the 0.6 % deficit there.

## Sum over the film

The variables in (3) are changed to $\epsilon$ and $s$ by $\Delta=\epsilon\sqrt{1-s^2}$ and $\Delta_0=\epsilon s$. The Jacobian is

$$\epsilon\sqrt{1-s^2}+\frac{\epsilon s^2}{\sqrt{1-s^2}}=\frac{\epsilon}{\sqrt{1-s^2}},$$

and division by $\Delta_0=\epsilon s$ gives

$$dn=P_0\,\frac{d\epsilon\,ds}{s\sqrt{1-s^2}} .\tag{12}$$

From (5) and (6), the saturation parameter is

$$S=p^2u^2s^2F^2\,\frac{T_{1m}}{s^2}\,T_2=u^2\frac{F^2}{F_1^2},\qquad F_1=\frac{1}{p\sqrt{T_{1m}T_2}} .\tag{13}$$

The factor $s^2$ has cancelled. A nearly localized system couples weakly to the field, but it also relaxes slowly, and with a common $T_2$ the two effects compensate. The $s$ integral then contains only the $s^2$ of $\Omega^2$ in (11):

$$\int_0^1\frac{s^2\,ds}{s\sqrt{1-s^2}}=\int_0^1\frac{s\,ds}{\sqrt{1-s^2}}=1 .\tag{14}$$

No lower cutoff on $\Delta_0$ is needed. The absorbed power per volume is

$$Q=\frac{\pi}{2}\,\omega P_0p^2F^2\tanh\frac{\omega}{2T}\left\langle\frac{u^2}{\sqrt{1+u^2F^2/F_1^2}}\right\rangle_u .\tag{15}$$

In SI units a dielectric with loss part $\varepsilon''$ of its relative permittivity absorbs $\frac12\omega\varepsilon_0\varepsilon''F^2$. With $\varepsilon_0=1/4\pi$ this is $Q=\omega\varepsilon''F^2/8\pi$. Hence $\varepsilon''=8\pi Q/\omega F^2$, and $\tan\delta=\varepsilon''/\varepsilon_r$.

**Equal orientations.** If all systems have the same $|u|$, the average in (15) is its argument, and

$$\tan\delta=\frac{4\pi^2P_0p^2u^2}{\varepsilon_r}\,\frac{\tanh(\omega/2T)}{\sqrt{1+(F/E_c)^2}},\qquad E_c=\frac{F_1}{|u|} .\tag{16}$$

This is the law (1), within the approximations made so far.

**Isotropic orientations.** Now $|u|$ is uniform between 0 and 1. Define $x=F/F_1$ and

$$f(x)=3\int_0^1\frac{u^2\,du}{\sqrt{1+x^2u^2}} .\tag{17}$$

The factor 3 makes $f(0)=1$. The substitution $v=xu$ and the identity $v^2/\sqrt{1+v^2}=\sqrt{1+v^2}-1/\sqrt{1+v^2}$ give

$$f=\frac{3}{x^3}\left[\frac{x\sqrt{1+x^2}+\operatorname{arsinh}x}{2}-\operatorname{arsinh}x\right]
=\frac{3}{2x^2}\left[\sqrt{1+x^2}-\frac{\operatorname{arsinh}x}{x}\right].\tag{18}$$

Since the average in (15) equals $f/3$,

$$\tan\delta=\tan\delta_0\,\tanh\frac{\omega}{2T}\,f\!\left(\frac{F}{F_1}\right),\qquad \tan\delta_0=\frac{4\pi^2P_0p^2}{3\varepsilon_r} .\tag{19}$$

In SI units $\tan\delta_0=\pi P_0p^2/(3\varepsilon_0\varepsilon_r)$.

A direct sum over $\Delta$, $\ln\Delta_0$ and $u$, using (9) for each system, tested the change of variables and the averages. With $\omega=1$ and $T_{1m}=T_2=200$, the sum was 0.9958 times (19) at $x=0.05$, $T=0.3$, and 0.9923 times (19) at $x=3$, $T=1$.

## How good is the simple root?

Expanding the root in (17) for small $x$, and dropping the 1 under it for large $x$, gives

$$f\simeq1-\frac{3x^2}{10}\quad(x\ll1),\qquad f\simeq\frac{3}{2x}\quad(x\gg1).\tag{20}$$

A root $1/\sqrt{1+(F/E_c)^2}$ has the correct strong-field tail if $E_c=\frac32F_1$. Its weak-field expansion is then $1-\frac29x^2$, so it starts to fall too slowly. Its largest error relative to $f$ is $+5.7$ %, near $F=1.9F_1$. Matching the weak-field curvature instead requires $E_c=\sqrt{5/3}\,F_1=1.29F_1$, and the tail is then 14 % too low. No single $E_c$ reproduces both limits, because dipoles nearly perpendicular to the field saturate later than those along it.

## Dephasing limited by relaxation

The cancellation in (13) depends on the common $T_2$. If phonon relaxation is the sole source of dephasing, $T_2=2T_1=2T_{1m}/s^2$, and

$$S=\frac{X^2u^2}{s^2},\qquad X=\sqrt2\,pFT_{1m} .\tag{21}$$

The field factor becomes

$$f_{\rm life}(X)=3\int_0^1u^2du\int_0^1\frac{s\,ds}{\sqrt{1-s^2}}\,\frac{s}{\sqrt{s^2+X^2u^2}} .\tag{22}$$

For $X\gg1$ the last root tends to $Xu$ over nearly the whole range. The $s$ integral is $\int_0^1s^2ds/\sqrt{1-s^2}=\pi/4$, the $u$ integral is $\int_0^1u\,du=1/2$, and

$$f_{\rm life}\simeq\frac{3\pi}{8X}=\frac{1.178}{X} .\tag{23}$$

The tail still falls as $1/F$, but the crossover differs. A simple root matched to this tail is at most 8.9 % in error for $X$ between 0.1 and 100, with the largest error near $X=1.2$. A $1/F$ tail by itself thus does not show which kind of dephasing is present.

## Temperature at weak and strong field

At weak field $f=1$, and (19) gives the factor $\tanh(\omega/2T)$, the population difference of the resonant systems. At strong field, (19) and (20) give

$$\tan\delta\simeq\tan\delta_0\,\tanh\frac{\omega}{2T}\;\frac{3}{2pF\sqrt{T_{1m}T_2}} .\tag{24}$$

By (5), $T_{1m}\propto\tanh(\omega/2T)$ at fixed $\omega$. If $F$ and $T_2$ are held fixed, the loss therefore goes as $\sqrt{\tanh(\omega/2T)}$. Faster relaxation at higher temperature partly restores the absorption that the smaller population difference removes. If $T_2$ also shortens on warming, the loss falls still less, and it may rise.

In the relaxation-limited case, (23) gives a loss proportional to $\tanh(\omega/2T)/T_{1m}$, which is independent of temperature as long as the tail formula holds. The factor $\tanh(\omega/2T)$ alone thus describes the temperature dependence at weak field or at fixed $F/E_c$, but not in general at fixed strong drive.

## A silicon dioxide film at 6 GHz

Consider a deposited amorphous SiO$_2$ interlayer film in a superconducting microwave circuit. The parameters are rough typical values: $\varepsilon_r=3.9$, $p=0.02$ $e\,$nm, $P_0=0.5$ per eV nm$^3$, $T_{1m}=1$ µs at low temperature and $T_2=0.3$ µs. In atomic units $p=0.3779$ and $P_0=2.016\times10^{-3}$, so

$$\tan\delta_0=\frac{4\pi^2(2.016\times10^{-3})(0.3779)^2}{3(3.9)}=9.7\times10^{-4} .$$

The photon energy is $2.481\times10^{-5}$ eV, and $\omega\sqrt{T_{1m}T_2}=2\pi(6\times10^9)(0.5477\times10^{-6})=2.06\times10^4$. Restoring units in (13),

$$F_1=\frac{\hbar\omega}{p\,\omega\sqrt{T_{1m}T_2}}=\frac{2.481\times10^{-5}\ \text{eV}}{(0.02\ e\,\text{nm})(2.06\times10^4)}=0.60\ \text{V/cm} .$$

The interpolating root has $E_c=1.5F_1=0.90$ V/cm, or $9.0\times10^{-7}$ MV/cm. At 20 mK the hyperbolic tangent is 1.0000, and the field dependence is as follows.

| $F$ (V/cm) | $\tan\delta$, (19) | simple root |
|---:|---:|---:|
| 0.01 | $9.72\times10^{-4}$ | $9.72\times10^{-4}$ |
| 0.1 | $9.64\times10^{-4}$ | $9.66\times10^{-4}$ |
| 1 | $6.16\times10^{-4}$ | $6.51\times10^{-4}$ |
| 10 | $8.66\times10^{-5}$ | $8.72\times10^{-5}$ |
| 100 | $8.76\times10^{-6}$ | $8.76\times10^{-6}$ |

At 1 V/cm the root is 5.6 % too high, close to its largest error. From 10 to 100 V/cm the loss falls almost tenfold, as (20) requires. These values assume dephasing noise that is fast compared with the Rabi frequency, which reaches $3\times10^8$ s$^{-1}$ at 100 V/cm, and much faster than the half width of the saturated line, which for dipoles along the field is $5.5\times10^8$ s$^{-1}$ for every $s$. If the noise is much slower and also shifts the splittings by much less than the Rabi frequency, the strong-field loss approaches the relaxation-limited value (23), which at 100 V/cm is about 0.3 times the value in the table. Slow jumps comparable to the Rabi frequency or larger can keep the loss well above that value if they recur within about $T_1$ or faster; much rarer jumps act like static shifts and leave it nearly unchanged.

In the weak-field limit, warming from 20 to 200 mK multiplies the loss by 0.617. At 100 V/cm, with $T_2$ held fixed, the factor is 0.785, which agrees with $\sqrt{0.617}$.

## What the model leaves out

At 100 V/cm and 20 mK the half width of the saturated line is 0.015 of $\omega$ for dipoles along the field, which have the broadest line. Integrating from $0.2\omega$ to $1.8\omega$ with the energy dependence of $T_1$ and of the populations changes their absorption by $-1.2$ %. Cutting off the Lorentzian tails alone gives $-2(0.0147)/(0.8\pi)=-1.2$ %, so the energy dependence itself matters little here.

The modulation of the splitting has amplitude at most $2pF$, which is 0.016 of the photon energy. A modulation at $\omega$ changes the near-resonant part of the drive in second order in this ratio, so its effect on the line at $\epsilon=\omega$ is below $10^{-4}$. Together with the transition dipole it also permits two-photon absorption by systems near $\epsilon=2\omega$. This is not included here; for dipoles along the field it would add about 0.7 % to the resonant loss at this drive. This estimate is rough, since it keeps $T_2=0.3$ µs while $2T_{1m}$ has fallen to 0.25 µs at $\epsilon=2\omega$.

The same modulation causes relaxation loss: the populations follow the moving thermal equilibrium with a delay $T_1$. The static response of one system is $p^2u^2(1-s^2)\,\mathrm{sech}^2(\epsilon/2T)/T$, and the delay gives it the loss factor $\omega T_1/(1+\omega^2T_1^2)$. Summed with (12) and divided by the weak-field resonant loss, this is

$$R=\frac{1}{\pi T\tanh(\omega/2T)}\int_0^\infty\! d\epsilon\,\mathrm{sech}^2\frac{\epsilon}{2T}\int_0^1\! ds\,\frac{\sqrt{1-s^2}}{s}\,\frac{\omega T_1}{1+\omega^2T_1^2} .\tag{25}$$

It amounts to $2\times10^{-8}$ at 20 mK and $4\times10^{-5}$ at 200 mK. If the drive leaves the relaxation part unsaturated, its share at 200 mK and 100 V/cm rises to 0.3 %. The two losses would become comparable only near $3\times10^4$ V/cm. There $pF$ exceeds the photon energy and $2pF$ exceeds the thermal energy, so neither (19) nor the linear response used in (25) can be applied.

Self-heating raises the film temperature. A 200 nm film at 100 V/cm absorbs $1.1\times10^{-4}$ W/m$^2$. With a rough boundary resistance of $10^{-3}$ K$^4$m$^2$/W divided by $T^3$, and heat leaving through one face, a film on a 20 mK substrate warms to 28 mK. This is only a rough guide, because the typical thermal phonon wavelength at such temperatures is a few micrometres, longer than the film is thick. The hyperbolic tangent is still 0.9999, so the loss hardly changes unless $T_2$ does.

The continuum also needs enough systems. A capacitor 100 µm square with this film has an effective number of about 6900 in the weak-field line, namely $P_0$ times the volume times $\pi/T_2$, with each system weighted by $s^2$ as in (14). The unweighted count is larger and grows logarithmically as the cutoff on $\Delta_0$ is lowered, but the added systems absorb little. The effective number suggests a scatter of order 1 % between samples. It grows as the inverse root of the volume, so small junctions can show individual resonances instead of a smooth loss.

## The model beside real films

A weak-field loss tangent near $10^{-3}$ is a reasonable order of magnitude for deposited SiO$_2$ at millikelvin temperatures, but films differ widely with deposition and hydrogen content. The two relaxation times are uncertain as well. If both are half the assumed values, $F_1$ and the strong-field loss double, while the weak-field loss is unchanged. Real circuits also break the assumption of a uniform field. The loss must then be averaged with weight $F^2$, which at strong field gives $\frac32F_1\langle F\rangle/\langle F^2\rangle$ in place of $f$. For a sinusoidal standing wave, $\langle F\rangle=2F_{\max}/\pi$ and $\langle F^2\rangle=F_{\max}^2/2$, so the loss is $4/\pi=1.27$ times that of a uniform field $F_{\max}$. The fields considered are far from electrical failure: 100 V/cm is about $10^{-5}$ of a rough breakdown field of 10 MV/cm.

At 300 K the hyperbolic tangent would be $4.8\times10^{-4}$. This extrapolation is not a prediction of room-temperature loss, since thermally activated motion and other polarization processes then replace the tunnelling considered here. Within the model with a common $T_2$, a single loss tangent is adequate for a cold circuit if $F\ll F_1$ throughout the film and the temperature and frequency are fixed. Otherwise the loss should be evaluated at the field present at each point of the film, with relaxation times appropriate to the temperature: from (19) for a common $T_2$, or with (22) in place of $f$ if relaxation limits the dephasing. Measured losses often fall more slowly than $1/F$ at strong drive, so an extrapolation over decades of field should be checked against data for the film in question. The numerical output below lists the values used.

## Computed values

```
Bloch/law, S=0.1, 4, 25: 0.9988 0.9975 0.9942
ensemble/law, x=0.05, 3: 0.9958 0.9923
phonon rate ratio, doubled energy: 8.042
simple root, Ec=1.5 F1: max error 5.67 % at F/F1=1.93
T2=2T1 case: tail coefficient 1.1781
T2=2T1 case: root error max 8.9 % at X=1.22
frequency 6.0 GHz, eps_r 3.9
photon energy 2.481e-05 eV
dipole p 0.020 e nm, P0 0.50 /(eV nm^3)
T1m (low T) 1.00 us, T2 0.30 us
p = 0.3779 a.u., P0 = 2.0162e-03 a.u.
intrinsic loss tangent 9.718e-04
F1 at 20 mK 0.6009 V/cm
Ec = 1.5 F1 at 20 mK 0.9013 V/cm = 9.013e-07 MV/cm
weak-field limit (F -> 0):
T  20 mK: tanh 1.0000, tan(delta) 9.718e-04
T  50 mK: tanh 0.9937, tan(delta) 9.656e-04
T 100 mK: tanh 0.8937, tan(delta) 8.684e-04
T 200 mK: tanh 0.6168, tan(delta) 5.994e-04
at 20 mK, isotropic law and simple root:
F   0.01 V/cm: tan(delta) 9.717e-04, root 9.717e-04
F   0.10 V/cm: tan(delta) 9.638e-04, root 9.658e-04
F   1.00 V/cm: tan(delta) 6.162e-04, root 6.506e-04
F  10.00 V/cm: tan(delta) 8.663e-05, root 8.723e-05
F 100.00 V/cm: tan(delta) 8.757e-06, root 8.758e-06
loss ratio 200 mK/20 mK: weak 0.6168, 100 V/cm 0.7853
neglected effects:
100 V/cm: half width/omega 0.0147
100 V/cm: finite-band change -1.22 %
100 V/cm: splitting modulation/photon energy 0.0161
relaxation/resonant, weak: 20 mK 2.30e-08, 200 mK 3.72e-05
relaxation/resonant, 200 mK, 100 V/cm: 3.25e-03
film 200 nm, boundary R T^3 1e-03 K^4 m^2/W
100 V/cm: heat 1.14e-04 W/m^2, film at 28.0 mK
tanh at that temperature 0.99993
TLS in weak-field line, 100 um square: 6893, scatter ~1.2 %
100 V/cm over rough breakdown 10 MV/cm: 1.0e-05
tanh factor extrapolated to 300 K: 4.80e-04
```
